**Second-order Mermin free energy and the weights (f_n − f_m)/(e_n − e_m)**

For h = h0 + λv with levels e_n, Fermi occupations f_n and spin factor g = 2, the second-order grand potential at fixed μ is Ω2 = (g/2) Σ w_nm |v_nm|², with w_nm = (f_n − f_m)/(e_n − e_m) and w_nm = f′(e_n) for equal energies; at fixed N the term −(g/2)(Σ f′_n v_nn)²/Σ f′_n is added to give F2. The program asserts the closed form, limit and curvature of w at high precision, and that a numerical Hessian of the density-matrix functional for a random 4×4 case with a degenerate pair equals −1/w and yields γ1 = w v. On tight-binding rings it asserts Ω2, F2, the Fermi shift μ1 and the response matrices χ0 and χ0^N against finite differences of exact diagonalisation, and the screened response χ = (1 − χ0^N K)⁻¹ χ0^N against self-consistent solutions. It also asserts the flux-split level sum, the gapped and partly filled low-temperature limits, Gaussian and Methfessel–Paxton smearing, and the q → 0 limit with its q² approach. For 8 sites, 7 electrons, t = 1 eV and kT = 0.2 eV with a potential on one site, the output shows Ω2 = −0.267941 eV⁻¹, F2 = −0.238019 eV⁻¹ and a screened F2 = −0.122085 eV⁻¹. For 200 sites χ0(q = 2π/200) = −0.331724 eV⁻¹ against a thermal density of states of 0.331694 eV⁻¹ per site, while the fixed-N response at q = 0 vanishes.

## Numerical check

```python
# Second-order Mermin free energy and the independent-particle response chi0.
# h = h0 + lam*v, levels e_n, f = 1/(1+exp((e-mu)/kT)), spin factor g = 2, energies in eV.
# X = X0 + lam X1 + lam^2 X2.  w_nm = (f_n-f_m)/(e_n-e_m), w_nm = f'(e_n) if e_n = e_m.
# Fixed mu: Omega2 = (g/2) sum w_nm |v_nm|^2,  gamma1_nm = w_nm v_nm,
#           chi0(i,j) = g sum w_nm psi_n(i) psi_m(i)* psi_n(j)* psi_m(j).
# Fixed N : mu1 = sum f'_n v_nn / sum f'_n,  F2 = Omega2 - (g/2)(sum f' v_nn)^2 / sum f',
#           chi0N = chi0 + D_i D_j / D,  D_i = -g sum f'_n |psi_n(i)|^2,  D = sum_i D_i.
# Local kernel K: chi = (1 - chi0N K)^-1 chi0N.  Chain: chi0(q->0) = -int DOS(e)(-f') de.
# The formulas are compared with finite differences of diagonalised or self-consistent results.
import numpy as np
import mpmath as mp
from scipy.special import expit, entr, erfc
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy import constants as const

g, t = 2.0, 1.0
rng = np.random.default_rng(1)

def fermi(e, mu, kT): return expit(-(e - mu) / kT)
def dfermi(e, mu, kT): return -expit((e - mu) / kT) * expit(-(e - mu) / kT) / kT
def entropy(e, mu, kT): return g * np.sum(entr(expit((e - mu) / kT)) + entr(expit(-(e - mu) / kT)))

def weight(ea, eb, mu, kT):  # closed hyperbolic form of the divided difference
    xa, xb = (ea - mu) / kT, (eb - mu) / kT
    d = xa - xb
    small = np.abs(d) < 1e-8
    r = np.where(small, 0.5, np.sinh(d / 2) / np.where(small, 1.0, d))
    return -r / (2 * kT * np.cosh(xa / 2) * np.cosh(xb / 2))

def wmat(e, mu, kT): return weight(e[:, None], e[None, :], mu, kT)
def d1(fun, h): return (-fun(2*h) + 8*fun(h) - 8*fun(-h) + fun(-2*h)) / (12*h)
def d2(fun, h): return (-fun(2*h) + 16*fun(h) - 30*fun(0.0) + 16*fun(-h) - fun(-2*h)) / (12*h*h)

def ring(L, phi=0.0):
    h = np.zeros((L, L), complex)
    for j in range(L):
        h[j, (j + 1) % L] = -t * np.exp(1j * phi)
        h[(j + 1) % L, j] = -t * np.exp(-1j * phi)
    return h

def find_mu(e, N, kT):
    return brentq(lambda m: g * fermi(e, m, kT).sum() - N, -10, 10, xtol=1e-15, rtol=1e-15)

def solve(h, kT, mu=None, N=None):
    """Returns (E - TS - mu N at given mu, or E - TS at given N), mu, site density."""
    e, U = np.linalg.eigh(h)
    m = mu if N is None else find_mu(e, N, kT)
    f = fermi(e, m, kT)
    A = g * np.sum(f * e) - kT * entropy(e, m, kT)
    if N is None:
        A -= m * g * f.sum()
    return A, m, g * (np.abs(U)**2) @ f

# ---- weights: high-precision quotient against closed form, limit and curvature
mp.mp.dps = 50
kT = 0.2
fm = lambda e: 1 / (1 + mp.exp((e - mp.mpf('0.1')) / mp.mpf('0.2')))
for a, b in [(0.3, -0.9), (1.7, 1.2), (0.05, 0.0501)]:
    ref = (fm(mp.mpf(a)) - fm(mp.mpf(b))) / (mp.mpf(a) - mp.mpf(b))
    assert abs(float(ref) / float(weight(a, b, 0.1, kT)) - 1) < 1e-12
e0 = mp.mpf('0.27')
quot = lambda d: (fm(e0 + d/2) - fm(e0 - d/2)) / d
fp_exact = -fm(e0) * (1 - fm(e0)) / mp.mpf('0.2')
assert abs(quot(mp.mpf('1e-10')) - fp_exact) < 1e-17
dd = mp.mpf('0.002')
assert abs((quot(dd) - fp_exact) / (mp.diff(fm, e0, 3) * dd**2 / 24) - 1) < 1e-3

# ---- Mermin functional of a free density matrix (per spin), 4x4 complex, degenerate pair
def rand_herm(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (a + a.conj().T) / 2
e4, mu4 = np.array([-0.3, 0.0, 0.0, 0.25]), 0.05
Q = np.linalg.qr(rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4)))[0]
h4 = Q @ np.diag(e4) @ Q.conj().T
gam0 = Q @ np.diag(fermi(e4, mu4, kT)) @ Q.conj().T
def mermin(gam):
    p = np.linalg.eigvalsh(gam)
    return np.trace(gam @ h4).real - mu4 * p.sum() - kT * np.sum(entr(p) + entr(1 - p))
basis = []
for i in range(4):
    for j in range(4):
        B = np.zeros((4, 4), complex)
        if i == j: B[i, i] = 1
        elif i < j: B[i, j] = B[j, i] = 1
        else: B[i, j], B[j, i] = 1j, -1j
        basis.append(B)
eps = 1e-4  # truncation error about 1e-6, rounding about 1e-8
assert max(abs(mermin(gam0 + eps*B) - mermin(gam0 - eps*B)) / (2*eps) for B in basis) < 1e-6
hess = np.array([[(mermin(gam0 + eps*(A + B)) - mermin(gam0 + eps*(A - B))
                   - mermin(gam0 - eps*(A - B)) + mermin(gam0 - eps*(A + B))) / (4*eps*eps)
                  for B in basis] for A in basis])
w4 = wmat(e4, mu4, kT)
rot = [Q.conj().T @ B @ Q for B in basis]
hess_formula = np.array([[-np.sum((A.conj() * B).real / w4) for B in rot] for A in rot])
assert np.abs(hess - hess_formula).max() < 2e-5
assert np.linalg.eigvalsh((hess + hess.T) / 2).min() > 0
v4 = rand_herm(4)
coef = -np.linalg.solve(hess, [np.trace(B @ v4).real for B in basis])
gam1 = sum(c * B for c, B in zip(coef, basis))
assert np.abs(Q.conj().T @ gam1 @ Q - w4 * (Q.conj().T @ v4 @ Q)).max() < 5e-5
for _ in range(200):
    p, R = np.linalg.eigh(rand_herm(4))
    assert mermin(R @ np.diag(expit(p)) @ R.conj().T) > mermin(gam0)

# ---- worked example: 8-site ring, potential on site 0
L, N, hstep = 8, 7.0, 0.01
k = 2 * np.pi * np.arange(L) / L
ek = -2 * t * np.cos(k)
psi = np.exp(1j * np.outer(np.arange(L), k)) / np.sqrt(L)
h0 = ring(L)
assert np.abs(h0 @ psi - psi * ek).max() < 1e-13
site = [np.diag(np.eye(L)[j]) for j in range(L)]
v = site[0]
vnm = psi.conj().T @ v @ psi
v2, vd = np.abs(vnm)**2, np.diag(vnm).real
same = np.abs(ek[:, None] - ek[None, :]) < 1e-9
diag = np.eye(L, dtype=bool)

def parts(mu, kT):
    term = g / 2 * wmat(ek, mu, kT) * v2
    fp = dfermi(ek, mu, kT)
    return (term[diag].sum(), term[same & ~diag].sum(), term[~same].sum(),
            -g / 2 * (fp @ vd)**2 / fp.sum())

mu = find_mu(ek, N, kT)
w, fp = wmat(ek, mu, kT), dfermi(ek, mu, kT)
p_diag, p_deg, p_inter, p_shift = parts(mu, kT)
om2 = p_diag + p_deg + p_inter
F2 = om2 + p_shift
om2_fd = d2(lambda l: solve(h0 + l*v, kT, mu=mu)[0], hstep) / 2
F2_fd = d2(lambda l: solve(h0 + l*v, kT, N=N)[0], hstep) / 2
assert abs(om2 - om2_fd) < 1e-7 and abs(F2 - F2_fd) < 1e-7
assert abs(p_inter - om2_fd) > 0.05 and abs(p_inter + p_diag - om2_fd) > 0.01
mu1 = fp @ vd / fp.sum()
assert abs(mu1 - d1(lambda l: solve(h0 + l*v, kT, N=N)[1], hstep)) < 1e-7
er, Ur = np.linalg.eigh(h0)  # another basis inside the degenerate shells
blk = np.abs(er[:, None] - er[None, :]) < 1e-9
term_r = g / 2 * wmat(er, mu, kT) * np.abs(Ur.conj().T @ v @ Ur)**2
assert abs(term_r[blk].sum() - p_diag - p_deg) < 1e-12
chi0 = g * np.einsum('nm,in,im,jn,jm->ij', w, psi, psi.conj(), psi.conj(), psi).real
Dloc = -g * (np.abs(psi)**2) @ fp
chi0N = chi0 + np.outer(Dloc, Dloc) / Dloc.sum()
chi_mu_fd = np.array([d1(lambda l: solve(h0 + l*s, kT, mu=mu)[2], hstep) for s in site]).T
chi_N_fd = np.array([d1(lambda l: solve(h0 + l*s, kT, N=N)[2], hstep) for s in site]).T
assert np.abs(chi0 - chi_mu_fd).max() < 1e-6 and np.abs(chi0N - chi_N_fd).max() < 1e-6
assert np.abs(chi0.sum(1) + Dloc).max() < 1e-12 and np.abs(chi0N.sum(1)).max() < 1e-12
# symmetry-free reference: random site energies, random site perturbation
hr, vr = h0 + np.diag(rng.normal(size=L) * 0.5), np.diag(rng.normal(size=L) * 0.5)
e_, U_ = np.linalg.eigh(hr)
m_ = find_mu(e_, N, kT)
vv, fp_ = U_.conj().T @ vr @ U_, dfermi(e_, m_, kT)
F2r = g/2 * np.sum(wmat(e_, m_, kT) * np.abs(vv)**2) - g/2 * (fp_ @ np.diag(vv).real)**2 / fp_.sum()
assert abs(F2r - d2(lambda l: solve(hr + l*vr, kT, N=N)[0], 0.005) / 2) < 1e-6

T_K = kT * const.e / const.k
print(f"ring: L = {L}, N = {N:.0f}, t = {t} eV, kT = {kT} eV (T = {T_K:.0f} K), g = {g:.0f}")
print(f"mu = {mu:.6f} eV, |v_nm| = {abs(vnm[0, 3]):.4f}, n_0 = {solve(h0, kT, N=N)[2][0]:.4f} electrons")
for a in range(5):
    print(f"level {a}: e = {ek[a]:+.5f} eV, degeneracy {same[a].sum()}, f = {fermi(ek[a], mu, kT):.6f}, f' = {fp[a]:.6f} 1/eV")
for a in range(4):
    print(f"w({a},b>{a}) = " + ", ".join(f"{w[a, b]:.5f}" for b in range(a + 1, 5)) + " 1/eV")
print(f"sum of f' = {fp.sum():.6f} 1/eV, D = {Dloc.sum():.6f} 1/eV, D_0 = {Dloc[0]:.6f} 1/eV")
print(f"Omega2 diagonal part = {p_diag:.6f} 1/eV")
print(f"Omega2 degenerate-pair part = {p_deg:.6f} 1/eV")
print(f"Omega2 interlevel part = {p_inter:.6f} 1/eV")
print(f"Omega2 formula = {om2:.7f}, finite difference = {om2_fd:.7f} 1/eV")
print(f"mu1 = {mu1:.6f} (dimensionless), Fermi-shift term = {p_shift:+.6f} 1/eV")
print(f"F2 formula = {F2:.7f}, finite difference = {F2_fd:.7f} 1/eV")
print("chi0(0,j) j=0..4 = " + ", ".join(f"{x:.5f}" for x in chi0[0, :5]) + " 1/eV")
print("chi0N(0,j) j=0..4 = " + ", ".join(f"{x:.5f}" for x in chi0N[0, :5]) + " 1/eV")
lam = 0.2
dF = solve(h0 + lam*v, kT, N=N)[0] - solve(h0, kT, N=N)[0]
F1 = g * fermi(ek, mu, kT) @ vd
assert abs(dF - lam*F1 - lam**2*F2) < 0.1 * abs(lam**2 * F2)
print(f"lam = {lam} eV: lam F1 = {lam*F1:.6f} eV, lam^2 F2 = {lam**2*F2:.6f} eV")
print(f"lam = {lam} eV: second-order sum = {lam*F1 + lam**2*F2:.6f} eV, exact = {dF:.6f} eV")

# ---- level perturbation theory on a flux-split ring
def level_pt(phi):
    e = -2 * t * np.cos(k + phi)
    de = e[:, None] - e[None, :]
    term = np.where(diag, 0.0, g * fermi(e, mu, kT)[:, None] * v2 / np.where(diag, 1.0, de))
    return term.sum() + g / 2 * dfermi(e, mu, kT) @ vd**2, np.abs(term).max()
assert abs(level_pt(0.05)[0] - d2(lambda l: solve(ring(L, 0.05) + l*v, kT, mu=mu)[0], hstep) / 2) < 1e-7
tot, big = level_pt(1e-3)
assert abs(tot - om2) < 1e-4 and big > 10 * abs(om2)
print(f"phase 0.001 rad per bond: largest single term = {big:.3f} 1/eV, total Omega2 = {tot:.6f} 1/eV")

# ---- self-consistent local interaction at fixed N
Uh, cx = 2.0, 1.0
def scf(l):
    n = np.full(L, N / L)
    for _ in range(500):
        vin = Uh * n - cx * n**(1/3)
        A, _, nout = solve(h0 + l*v + np.diag(vin), kT, N=N)
        if np.abs(nout - n).max() < 1e-13:
            return A - vin @ nout + np.sum(Uh/2 * nout**2 - 0.75 * cx * nout**(4/3)), nout
        n = 0.5 * (n + nout)
    raise RuntimeError("no convergence")
K = Uh - cx / 3 * (N / L)**(-2/3)
chi = np.linalg.solve(np.eye(L) - chi0N * K, chi0N)
F2_scf = d2(lambda l: scf(l)[0], hstep) / 2
assert abs(chi[0, 0] / 2 - F2_scf) < 1e-6
assert np.abs(chi[:, 0] - d1(lambda l: scf(l)[1], hstep)).max() < 1e-6
print(f"U = {Uh} eV, c = {cx} eV, K = {K:.6f} eV, chi(0,0) = {chi[0, 0]:.6f} 1/eV")
print(f"screened F2 formula = {chi[0, 0]/2:.7f}, self-consistent = {F2_scf:.7f} 1/eV")

# ---- low temperature: partly filled shell, and mu in a gap
kTl = 0.02
pl = parts(find_mu(ek, N, kTl), kTl)
F2l_fd = d2(lambda l: solve(h0 + l*v, kTl, N=N)[0], 1e-3) / 2
assert abs(sum(pl) - F2l_fd) < 1e-5
curie = -g * 0.25 * 0.75 / kTl / L**2
assert abs(pl[1] - curie) < 1e-9
print(f"kT = {kTl} eV, N = 7: pair part = {pl[1]:.6f}, F2 = {sum(pl):.6f}, finite diff = {F2l_fd:.6f} 1/eV")
mug = -0.7
occ = ek < mug
ins = g * sum(v2[a, b] / (ek[a] - ek[b]) for a in range(L) for b in range(L) if occ[a] and not occ[b])
ins_fd = d2(lambda l: solve(h0 + l*v, kTl, mu=mug)[0], hstep) / 2
assert abs(ins - ins_fd) < 1e-7
print(f"kT = {kTl} eV, mu = {mug} eV: occupied-empty sum = {ins:.6f}, finite diff = {ins_fd:.6f} 1/eV")

# ---- Gaussian and first-order Methfessel-Paxton smearing at fixed mu
G = lambda x: np.exp(-x*x) / np.sqrt(np.pi)
schemes = {"Gaussian": (lambda x: erfc(x)/2, lambda x: -G(x), lambda x: G(x)/2),
           "MP1": (lambda x: erfc(x)/2 - x*G(x)/2, lambda x: -(1.5 - x*x)*G(x), lambda x: (1 - 2*x*x)*G(x)/4)}
sig, mus = 0.8, -0.2
for name, (ff, dff, ss) in schemes.items():
    def grand(l):
        e = np.linalg.eigvalsh(h0 + l*v)
        x = (e - mus) / sig
        return g * np.sum(ff(x) * (e - mus) - sig * ss(x))
    x = (ek - mus) / sig
    de = np.where(same, 1.0, ek[:, None] - ek[None, :])
    ws = np.where(same, dff(x)[:, None] / sig, (ff(x)[:, None] - ff(x)[None, :]) / de)
    o2, o2fd = g / 2 * np.sum(ws * v2), d2(grand, hstep) / 2
    assert abs(o2 - o2fd) < 1e-7
    assert (ws.max() < 0) == (name == "Gaussian")
    print(f"{name}, sigma = {sig} eV, mu = {mus} eV: Omega2 = {o2:.6f}, fd = {o2fd:.6f}, max w = {ws.max():+.5f} 1/eV")

# ---- long ring: q -> 0
Lb, Nb = 200, 175.0
kb = 2 * np.pi * np.arange(Lb) / Lb
eb = -2 * t * np.cos(kb)
mub = find_mu(eb, Nb, kT)
chiq = lambda m: g / Lb * weight(eb, np.roll(eb, -m), mub, kT).sum()
dos = g / np.pi * quad(lambda e: -dfermi(e, mub, kT), -2*t, 2*t, weight='alg', wvar=(-0.5, -0.5),
                       epsabs=1e-13, epsrel=1e-13, limit=200)[0]
ratio = (chiq(2) + dos) / (chiq(1) + dos)
assert abs(chiq(1) / dos + 1) < 1e-3 and abs(ratio - 4) < 0.05
hb = ring(Lb).real
print(f"long ring: L = {Lb}, N = {Nb:.0f}, kT = {kT} eV, mu = {mub:.6f} eV")
print(f"thermal DOS per site = {dos:.6f} 1/eV, error ratio (2q against q) = {ratio:.3f}")
for m in (1, 10, 88):
    vq = np.diag(np.cos(kb[m] * np.arange(Lb)))
    fd = d2(lambda l: solve(hb + l*vq, kT, N=Nb)[0], hstep) / (Lb / 2)
    assert abs(fd / chiq(m) - 1) < 1e-5
    assert abs(d1(lambda l: solve(hb + l*vq, kT, N=Nb)[1], hstep)) < 1e-8
    print(f"q = 2pi*{m}/{Lb}: chi0(q) = {chiq(m):.6f}, fixed-N finite diff = {fd:.6f} 1/eV")
uni_N = d2(lambda l: solve(hb + l*np.eye(Lb), kT, N=Nb)[0], hstep) / Lb
uni_mu = d2(lambda l: solve(hb + l*np.eye(Lb), kT, mu=mub)[0], hstep) / Lb
assert abs(uni_N) < 1e-7 and abs(uni_mu + dos) < 1e-6
print(f"q = 0: fixed mu = {uni_mu:.6f} 1/eV, fixed N magnitude = {abs(uni_N):.6f} 1/eV")
print("every check passed")
```

Printed output:

```
ring: L = 8, N = 7, t = 1.0 eV, kT = 0.2 eV (T = 2321 K), g = 2
mu = -0.217294 eV, |v_nm| = 0.1250, n_0 = 0.8750 electrons
level 0: e = -2.00000 eV, degeneracy 1, f = 0.999865, f' = -0.000673 1/eV
level 1: e = -1.41421 eV, degeneracy 2, f = 0.997489, f' = -0.012523 1/eV
level 2: e = -0.00000 eV, degeneracy 2, f = 0.252284, f' = -0.943184 1/eV
level 3: e = +1.41421 eV, degeneracy 2, f = 0.000286, f' = -0.001432 1/eV
level 4: e = +2.00000 eV, degeneracy 1, f = 0.000015, f' = -0.000077 1/eV
w(0,b>0) = -0.00406, -0.37379, -0.29277, -0.24996 1/eV
w(1,b>1) = -0.52694, -0.35256, -0.29215 1/eV
w(2,b>2) = -0.17819, -0.12613 1/eV
w(3,b>3) = -0.00046 1/eV
sum of f' = -1.915027 1/eV, D = 3.830054 1/eV, D_0 = 0.478757 1/eV
Omega2 diagonal part = -0.029922 1/eV
Omega2 degenerate-pair part = -0.029911 1/eV
Omega2 interlevel part = -0.208108 1/eV
Omega2 formula = -0.2679414, finite difference = -0.2679414 1/eV
mu1 = 0.125000 (dimensionless), Fermi-shift term = +0.029922 1/eV
F2 formula = -0.2380191, finite difference = -0.2380191 1/eV
chi0(0,j) j=0..4 = -0.53588, 0.11010, -0.07105, 0.00750, -0.03596 1/eV
chi0N(0,j) j=0..4 = -0.47604, 0.16994, -0.01121, 0.06734, 0.02389 1/eV
lam = 0.2 eV: lam F1 = 0.175000 eV, lam^2 F2 = -0.009521 eV
lam = 0.2 eV: second-order sum = 0.165479 eV, exact = 0.165580 eV
phase 0.001 rad per bond: largest single term = 11.021 1/eV, total Omega2 = -0.267941 1/eV
U = 2.0 eV, c = 1.0 eV, K = 1.635632 eV, chi(0,0) = -0.244170 1/eV
screened F2 formula = -0.1220852, self-consistent = -0.1220852 1/eV
kT = 0.02 eV, N = 7: pair part = -0.292969, F2 = -0.501225, finite diff = -0.501225 1/eV
kT = 0.02 eV, mu = -0.7 eV: occupied-empty sum = -0.208257, finite diff = -0.208257 1/eV
Gaussian, sigma = 0.8 eV, mu = -0.2 eV: Omega2 = -0.253967, fd = -0.253967, max w = -0.00037 1/eV
MP1, sigma = 0.8 eV, mu = -0.2 eV: Omega2 = -0.264142, fd = -0.264142, max w = +0.05662 1/eV
long ring: L = 200, N = 175, kT = 0.2 eV, mu = -0.382569 eV
thermal DOS per site = 0.331694 1/eV, error ratio (2q against q) = 4.001
q = 2pi*1/200: chi0(q) = -0.331724, fixed-N finite diff = -0.331724 1/eV
q = 2pi*10/200: chi0(q) = -0.334715, fixed-N finite diff = -0.334715 1/eV
q = 2pi*88/200: chi0(q) = -0.788699, fixed-N finite diff = -0.788699 1/eV
q = 0: fixed mu = -0.331694 1/eV, fixed N magnitude = 0.000000 1/eV
every check passed
```
